# Regularised Fourier reconstruction of a buried dipole map from noisy potentials

**Result.** A dipole layer at the SiO2/HfO2 interface of a gate stack produces a lateral map of potential steps $\Delta(x,y)$. From potentials sampled at a known height $h$ above the HfO2, with independent noise of rms $\sigma$ per pixel of side $a$, the map is recovered mode by mode:

$$\hat\Delta(\mathbf k)=W(k)\,\phi(\mathbf k),\qquad W=\frac{TS}{T^2S+N},\qquad N=\sigma^2a^2 .$$

Here $S(k)$ is the spectrum of the step map and $T(k)$ is the electrostatic transfer function. $T$ falls as $e^{-kd}$, where $d=t_2+h$ is the distance from the dipole plane to the probe and $t_2$ is the HfO2 thickness. The recoverable wavevectors end near $k_c$, defined by $T^2S=N$. For a white spectrum at low noise, each tenfold reduction of $\sigma$ raises $k_c$ by $\ln 10/d$. For a smooth map the gain is smaller.

## Model and conventions

The $z$ axis points upward. A grounded conducting substrate ends at $z=-t_1$, SiO2 of relative permittivity $\varepsilon_1$ fills $-t_1<z<0$, and HfO2 of permittivity $\varepsilon_2$ fills $0<z<t_2$. Vacuum lies above, and the probe is at $z=t_2+h$. The dielectrics are linear and local, the interfaces are flat, there is no other charge, and the probe reads the potential at a point without disturbing it.

A real dipole layer is a pair of opposite charge sheets a small distance apart. When that distance is much less than $1/k$, the pair acts as a jump $\Delta$ of the potential with no jump of the normal displacement. I define the effective dipole density as $p=\varepsilon_0\Delta$. It includes the local polarisation response, so in this limit no permittivity has to be assigned to the layer itself. For a finite distance $\delta$ the first correction is of relative order $(\varepsilon_{\rm layer}/\varepsilon_1)\,k\delta$, so it is larger on the HfO2 side. For the stack of the worked example, with $\delta=0.3$ nm and $k=0.59$ nm$^{-1}$, the response is 4% lower if the sheets lie in the SiO2 and 25% higher if they lie in the HfO2; the map error changes by less than 2 mV.

The scan has $M$ pixels and area $L^2=Ma^2$, and is treated as periodic. Transforms are

$$f(\mathbf k)=a^2\sum_{\mathbf r}f(\mathbf r)e^{-i\mathbf k\cdot\mathbf r},\qquad f(\mathbf r)=\frac1{L^2}\sum_{\mathbf k}f(\mathbf k)e^{i\mathbf k\cdot\mathbf r}.$$

A spectrum is $\langle|f(\mathbf k)|^2\rangle/L^2$, so the variance per pixel is the sum of the spectrum over modes divided by $L^2$. Independent pixel noise has $\langle|n(\mathbf k)|^2\rangle=a^4M\sigma^2=L^2\sigma^2a^2$, which gives $N=\sigma^2a^2$. The mode $k=0$ is left out, because an unknown contact potential is added to it.

## Transfer function

For lateral dependence $e^{i\mathbf k\cdot\mathbf r}$, Laplace's equation in each layer becomes $\phi''=k^2\phi$. The solutions that vanish on the substrate and far above the sample are

$$\phi_1=A\sinh k(z+t_1),\quad \phi_2=B\cosh kz+G\sinh kz,\quad \phi_3=Fe^{-k(z-t_2)} .$$

Write $s=\sinh kt_2$, $c=\cosh kt_2$ and $\tau=\tanh kt_1$. At the dipole plane the potential jumps and the displacement is continuous:

$$B-A\sinh kt_1=\Delta,\qquad \varepsilon_2G=\varepsilon_1A\cosh kt_1 .$$

The second condition gives $A\sinh kt_1=(\varepsilon_2/\varepsilon_1)\tau G$, so

$$B-\frac{\varepsilon_2}{\varepsilon_1}\tau G=\Delta .$$

At the HfO2 surface both potential and displacement are continuous:

$$F=Bc+Gs,\qquad -F=\varepsilon_2(Bs+Gc).$$

Adding these gives $BU=-GV$, with $U=c+\varepsilon_2s$ and $V=s+\varepsilon_2c$. Substituting $B=-GV/U$ in the jump condition yields

$$G=-\frac{U\Delta}{V+(\varepsilon_2/\varepsilon_1)\tau U}.$$

The surface potential is then $F=G(sU-cV)/U$. The bracket simplifies because $c^2-s^2=1$:

$$sU-cV=sc+\varepsilon_2s^2-cs-\varepsilon_2c^2=-\varepsilon_2 .$$

The two minus signs cancel. With the decay $e^{-kh}$ through the vacuum,

$$T(k)=\frac{\varepsilon_2e^{-kh}}{V+(\varepsilon_2/\varepsilon_1)\tau U}.$$

At $k\to0$, $V\to\varepsilon_2$ and $\tau\to0$, so $T\to1$: a uniform layer shifts the outside potential by its full step, because the substrate fixes the potential below it. For a free layer, $\varepsilon_1=\varepsilon_2=1$ and $t_1\to\infty$, we have $U=V=e^{kt_2}$ and $T=\tfrac12e^{-kd}$. The step is then shared equally between the two sides.

## Why plain inversion fails

The exponential loss can be bounded on both sides. In terms of exponentials,

$$V=\frac{\varepsilon_2+1}2e^{kt_2}+\frac{\varepsilon_2-1}2e^{-kt_2},\quad
U=\frac{\varepsilon_2+1}2e^{kt_2}-\frac{\varepsilon_2-1}2e^{-kt_2}.$$

Let $\rho=\varepsilon_2/\varepsilon_1$ and suppose $\varepsilon_2\ge\varepsilon_1\ge1$. Since $0\le\tau\le1$ and $U>0$, the denominator of $T$ lies between $V$ and $V+\rho U$. The lower end satisfies $V\ge\frac12(\varepsilon_2+1)e^{kt_2}$. The upper end is

$$V+\rho U=\frac{(\varepsilon_2+1)(1+\rho)}2e^{kt_2}+\frac{(\varepsilon_2-1)(1-\rho)}2e^{-kt_2},$$

whose last term is not positive. Hence

$$c_-e^{-kd}\le T\le c_+e^{-kd},\quad
c_-=\frac{2\varepsilon_1\varepsilon_2}{(1+\varepsilon_2)(\varepsilon_1+\varepsilon_2)},\quad
c_+=\frac{2\varepsilon_2}{1+\varepsilon_2}.$$

The data are $\phi=T\Delta+n$. Division by $T$ returns $\Delta+n/T$, with noise spectrum $N/T^2\ge Ne^{2kd}/c_+^2$. A finer pixel grid admits larger $k$ and makes this inversion worse. The HfO2 thickness and the vacuum gap enter the exponent with equal weight.

## The regularised filter

For each mode, minimise a misfit plus a penalty on improbable maps:

$$J=\frac{|\phi-T\Delta|^2}{N}+\frac{|\Delta|^2}{S}.$$

This is Tikhonov regularisation with the $k$-dependent parameter $N/S$. Collect the terms in $\Delta$. The quadratic coefficient is $T^2/N+1/S=(T^2S+N)/(NS)$ and the cross term is $-2(T/N)\,\mathrm{Re}(\Delta^*\phi)$. Completing the square gives

$$J=\frac{T^2S+N}{NS}\,|\Delta-W\phi|^2+\frac{|\phi|^2}{T^2S+N},$$

so the minimum is at $\Delta=W\phi$.

If map and noise are independent, stationary and Gaussian, the probability of a map given the data is proportional to $\exp(-\sum_{\mathbf k}J/2L^2)$. The form of $J$ shows that its mean is $W\phi$ and that the remaining spectrum of uncertainty is

$$E=\frac{SN}{T^2S+N}.$$

The expected squared error of any other estimate is this uncertainty plus its squared distance from the conditional mean. No estimator, linear or not, can therefore have a smaller mean-square error for this ensemble. For another ensemble, such as patches known to take two values, $W$ is still the best linear filter, but a nonlinear method may recover more.

The filter returns the fraction $WT=T^2S/(T^2S+N)$ of a true mode. This fraction also equals the squared coherence of map and data, $(TS)^2/[S(T^2S+N)]$. At $k_c$ it is one half.

The same limit governs a sharp-cutoff inverse, which divides by $T$ for $k<K$ and discards the rest. Keeping a mode costs $N/T^2$ and discarding it costs $S$, so keeping it pays when $T^2S>N$. For a spectrum that does not rise with $k$, the best $K$ is $k_c$.

## How far the cutoff moves

Take a map with covariance $s_0^2e^{-r^2/2\ell^2}$. Its two-dimensional Fourier transform is

$$S(k)=2\pi s_0^2\ell^2e^{-k^2\ell^2/2}.$$

$U$, $V$ and $\tau$ all increase with $k$, so $T$ decreases, and $T^2S=N$ has one root when $S(0)>N$. Replacing $T$ by $c\,e^{-kd}$ and taking half the logarithm gives

$$kd+\frac{k^2\ell^2}4=\Lambda,\qquad \Lambda=\ln\!\left(c\sqrt{S(0)/N}\right),$$

$$k=\frac{2}{\ell^2}\left(\sqrt{d^2+\ell^2\Lambda}-d\right).$$

With $c=c_-$ and $c=c_+$ this brackets $k_c$, provided $\Lambda>0$. If $\ell^2\Lambda\ll d^2$, then $k\simeq\Lambda/d$, which is logarithmic in $1/\sigma$. If $\ell^2\Lambda\gg d^2$, then $k\simeq2\sqrt\Lambda/\ell$, which is slower still, because the map itself has little fine structure.

The local gain needs no approximation of $T$. Differentiating $\ln T+\frac12\ln S=\ln\sigma+\ln a$ along the root, at fixed $a$, gives

$$\frac{dk_c}{d\ln(1/\sigma)}=\frac1{-d\ln T/dk+k_c\ell^2/2}.$$

For a white spectrum the second term is absent, and at large $k$ the first tends to $d$. This gives the limit $\ln10/d$ per decade.

## Algorithm

When $s_0$ and $\ell$ are unknown, they can be fitted to the data, provided the scan is periodic or its edge mismatch has first been removed (see Scan edges below). A data mode is Gaussian with spectrum $T^2S+N$, so, apart from a constant, minus twice the log-likelihood is

$$\mathcal L=\sum_{\mathbf k\ne0}\left[\ln(T^2S+N)+\frac{P}{T^2S+N}\right],\qquad P=\frac{|\phi(\mathbf k)|^2}{L^2}.$$

```
input: scan v[n,n], pixel a, noise sigma, h, t1, t2, eps1, eps2
v    = v - mean(v)
F    = FFT2(v)                    # unnormalised
k    = |wavevector| of each mode
T    = transfer(k);  N = sigma^2 a^2
P    = |F|^2 a^2 / n^2
s0,l = argmin over (ln s0, ln l) of
       sum_{0<k<kfit} [ln(T^2 S + N) + P/(T^2 S + N)]
W    = T S/(T^2 S + N);  W[k=0] = 0
map  = real(IFFT2(W F))
kc   = root of T^2 S = N
err  = sqrt(sum_{k>0} S N/(T^2 S + N)) / (n a)
trim the margins of map
return map, kc, err
```

**Cost.** The transforms take $O(M\log M)$ operations, and each likelihood evaluation takes $O(M)$ or less. Memory is $O(M)$. A dense solution of the same problem in real space would take $O(M^3)$ operations.

**Stability.** Never form $1/T$. The denominator of $W$ is at least $N$, so an underflow of $S$ or $T$ gives zero. Since $T^2S+N\ge2T\sqrt{SN}$, the filter obeys $W\le\frac12\sqrt{S/N}$, which bounds its amplification. For large $kt_2$, take $e^{kt_2}$ out of $U$ and $V$ before evaluating $T$, to avoid overflow.

## Worked example

The stack has $t_1=1$ nm, $t_2=2$ nm, $\varepsilon_1=3.9$ and $\varepsilon_2=20$. With $h=5$ nm, $d=7$ nm. The scan has $128\times128$ pixels of 1 nm and 3 mV noise; the map has $s_0=100$ mV and $\ell=3$ nm. Then

$$S(0)=2\pi(0.1)^2(3)^2=0.5655\ \mathrm{V^2nm^2},\qquad N=9.0\times10^{-6}\ \mathrm{V^2nm^2}.$$

The amplitude ratio $\sqrt{S(0)/N}$ is about 251. With $c_-=0.311$ and $c_+=1.905$, $\Lambda$ is 4.36 and 6.17, and the quadratic formula brackets $k_c$ between 0.531 and 0.716 nm$^{-1}$. Solving $T^2S=N$ numerically with the full $T$ gives $k_c=0.588$ nm$^{-1}$, a wavelength of 10.7 nm.

| Wavelength (nm) | $1/T$ | $\sqrt{N/S}/T$ | $WT$ |
|---|---|---|---|
| 20 | 11.4 | 0.057 | 0.997 |
| 12 | 67.7 | 0.50 | 0.80 |
| 8 | 547 | 8.8 | 0.013 |

Between 12 and 8 nm the recovered fraction drops from 80% to about 1%. The pixel grid could represent much shorter waves, so the Nyquist limit does not set the resolution here. The pixel size enters only through $N=\sigma^2a^2$: at fixed noise per pixel, $a=0.5$, 1 and 2 nm give cutoff wavelengths of 9.6, 10.7 and 12.0 nm.

Summing $E$ over the modes gives an rms map error of 47.4 mV, or 0.126 D/nm$^2$ (D is the debye). The map itself has an rms of 99.8 mV, or 0.265 D/nm$^2$, without its mean. The filter thus recovers $1-(47.4/99.8)^2=77\%$ of the variance. In 200 simulated periodic scans with Gaussian maps and noise, the rms error was 47.3 mV.

Plain inversion of every mode has a predicted error of $10^{10}$ V. A sharp cutoff at $k_c$ gives 52 mV; moving it to 0.4, 0.8 and 1.0 nm$^{-1}$ gives 69, 168 and 835 mV. Too low a cutoff loses part of the map, while too high a cutoff is punished exponentially.

At $k_c$, $-d\ln T/dk=8.11$ nm. This exceeds $d$ because $Te^{kd}$, which is 1 at $k=0$ and at first rises slightly, is falling there towards its large-$k$ limit $c_-$. The spectral term is $k_c\ell^2/2=2.65$ nm. The gain is therefore $1/(8.11+2.65)=0.093$ nm$^{-1}$ per unit of $\ln(1/\sigma)$, or 0.21 nm$^{-1}$ per decade, against $\ln10/d=0.33$ nm$^{-1}$ for the white limit at very low noise. A white map with the same $S(0)$ gains 0.30 nm$^{-1}$ between 3 and 0.3 mV.

With all else fixed, noise of 30, 3, 0.3 and 0.03 mV gives cutoff wavelengths of 17.0, 10.7, 7.9 and 6.3 nm. At 3 mV, heights of 2, 5 and 10 nm give 7.8, 10.7 and 15.7 nm. Lowering the probe from 5 to 2 nm therefore helps about as much as a tenfold reduction of noise. To double $k_c$ by averaging alone, $N$ must fall to $T^2S$ at $2k_c$. If the noise stays white in time, so that $N$ falls inversely with averaging time, this takes $8.7\times10^5$ times longer.

I also fitted $s_0$ and $\ell$ to 20 of the simulated scans by Nelder–Mead minimisation of $\mathcal L$, using modes below 1.5 nm$^{-1}$. The means and scan-to-scan standard deviations were $99\pm4$ mV and $3.0\pm0.2$ nm. The rms map error was 47.6 mV with fitted spectra and 47.5 mV with the true one, so for periodic scans learning the spectrum costs very little. This does not carry over to scans with mismatched edges, as shown below. The returned `err` is less reliable than the map, because it extrapolates the fitted $S$ beyond $k_c$, where the data say nothing. It scatters by about 5 mV between scans. For maps with covariance $s_0^2e^{-r/\ell}$ fitted with the Gaussian form, the map error was 65 mV, as with the true spectrum, but `err` reported about 31 mV.

## Failure modes

Suppose the filter is built with $T$, the true transfer function is $T_a$, and an unmodelled independent signal adds a spectrum $Q$ to the data. The error in a mode is $(1-WT_a)\Delta$ minus the filtered noise and unwanted signal, so its spectrum is

$$E_a=(1-WT_a)^2S+W^2(N+Q).$$

The errors below follow from this formula, except those for scan edges, which were simulated. One change is made at a time and the filter is left as it was. All the errors compare with 47.4 mV for the matched model.

**Wrong height.** If the true height is 0.5 nm larger than assumed, $T_a=Te^{-0.5k}$ with $k$ in nm$^{-1}$, and the error becomes 52 mV. The effect is not symmetric: a true height 0.5, 1 and 2 nm smaller than assumed gives 47, 53 and 93 mV.

**Finite probe.** Gaussian averaging of rms width $w=3$ nm multiplies $T$ by $e^{-k^2w^2/2}$ and gives 66 mV. A metallic probe also changes the field. As a simple illustration, which is not a bound, replace it by a metal plane at height $h$ that senses its local surface field, scaled to give the correct reading for a uniform layer. The error is then 239 mV, more than the map itself.

The cause can be traced. The field at the plane is the surface potential times $k/\sinh kh$. For $kh\gg1$ the plane hardly alters the surface potential, and this factor tends to $2ke^{-kh}$. A uniform step gives the field $\Delta/(h+t_1/\varepsilon_1+t_2/\varepsilon_2)$. The scaled response is therefore about $2k(h+t_1/\varepsilon_1+t_2/\varepsilon_2)$ times $T$, roughly 6 at $k_c$, and the filter over-amplifies it. A sharp tip can deviate more. A Kelvin probe nulls a force, so it reads the height derivative of the tip's coupling to the potential divided by the height derivative of its capacitance. For a small isolated sphere of radius $R$ centred at height $z$ this is about $1+2kz^2/R$ times the potential at its centre. For isolated metal spheres with the apex 5 nm above this stack, $T_a/T$ at $k_c$ is 24, 4.2 and 0.19 for $R=1$, 3 and 10 nm, and the errors are about 1400, 320 and 70 mV. The cone and cantilever of a real probe, left out here, change these values again. Putting the probe's own transfer function into $W$ removes the over-amplification, but it does not restore what a blunt tip averages away. At the same noise, spheres with $R=10$, 20 and 30 nm then give 59, 73 and 79 mV, against 69, 86 and 93 mV with the point-probe filter.

**Fixed charge.** A charge sheet $q(\mathbf k)$ at the same interface leaves the potential continuous and changes the displacement condition to $\varepsilon_2kG=\varepsilon_1kA\cosh kt_1-q/\varepsilon_0$. With $A\sinh kt_1=B$ and $G=-BU/V$,

$$B=\frac{q}{\varepsilon_0k}\,\frac1{\varepsilon_1/\tau+\varepsilon_2U/V}
=\frac{q\tau}{\varepsilon_0\varepsilon_1k}\,\frac{V}{V+(\varepsilon_2/\varepsilon_1)\tau U}.$$

A dipole layer gives $B=V\Delta/[V+(\varepsilon_2/\varepsilon_1)\tau U]$. The charge therefore looks the same from above as a step map

$$\Delta_q(\mathbf k)=\frac{\tanh kt_1}{\varepsilon_0\varepsilon_1k}\,q(\mathbf k).$$

Potentials above the stack cannot separate the two, at any height, without further information. Independently placed elementary charges of density $n_q$ have spectrum $e^2n_q$. For $n_q=10^{12}$ cm$^{-2}$ they contribute 12.6 mV rms at the probe, against 19.5 mV from the dipoles, and raise the map error to 83 mV.

**Scan edges.** A real scan is not periodic, and the filter treats the mismatch of opposite edges as signal. In 30 simulated scans cut from maps twice as wide, the error was 114 mV over the full frame but 48 mV after a 20 nm margin was discarded. For this example the margin is necessary: the untrimmed result is worse than a blank map. These figures use the true $S$. The margin must grow as the noise falls: at 0.3 mV, 20 nm leaves about 41 mV and 40 nm is needed to reach the ideal 26 mV. Fitting $S$ to such scans as in the algorithm fails. The edge mismatch leaks power above $N$ into high $k$, the fitted $\ell$ collapses towards zero, and the error at 3 mV is roughly 250 to 280 mV rms even after trimming, with single scans ranging from about 80 to 420 mV. The mismatch must be dealt with before the fit; no such step is tested here.

**Substrate screening.** For n-type silicon with $10^{20}$ carriers per cm$^3$ at 300 K, Fermi–Dirac statistics with a density-of-states mass of 1.08 electron masses give a linear screening length of 0.60 nm. Replacing the ideal ground by this medium, with permittivity 11.7, raises the error to 49 mV. This screening length is semiclassical and shorter than the inverse Fermi wavevector, about 1.3 nm; a carrier-free layer 1 nm thick at the silicon surface would raise the error to 51 mV. Lighter doping screens less well: $10^{18}$ and $10^{17}$ cm$^{-3}$ give 53 and 55 mV, and 100 nm of depleted silicon gives 55 mV. At those dopings the surface potential is near the thermal voltage, so linear screening is only a guide. These figures treat the doping as a smooth background. Independently placed ionised donors, screened linearly, add a signal $Q$ of their own and raise the errors to 53 mV at $10^{20}$ cm$^{-3}$, about 56 mV at $10^{18}$ and $10^{17}$ cm$^{-3}$, and 58 mV for the depleted layer with $10^{17}$ donors per cm$^3$.

## Relation to real stacks

The layer thicknesses, permittivities and charge density are rough values for an HfO2 gate stack before its metal gate is deposited. The point-potential probe is an idealisation; a Kelvin probe in vacuum has a different transfer function, set by the tip shape and detection mode. The step fluctuation and its correlation length are chosen parameters, not measurements. A 3 nm averaging width assumes a very sharp tip; a blunter one loses more (82 and 96 mV for widths of 5 and 10 nm). Apart from the edge error, which trimming removes only when $S$ is known, the largest errors found above for this example come from dropping the point-probe assumption (239 mV for a metal plane, more for a very small metal tip) and the charge-free assumption (83 mV). This order depends on the sizes chosen; a probe 2 nm closer than assumed gives 93 mV. The computed rms vertical field in the SiO2 at the dipole plane is 0.6 MV/cm, well below a rough breakdown field of 10 MV/cm, so linear dielectrics are reasonable here. A finished metal gate would screen the potential, and this scan could not be made through it.
